# Denuded width for mask nucleation beside an absorbing crystal edge

Q: In selective epitaxy, unwanted crystallites on a mask are said to be missing near the growing crystal, over a width fixed by the adatom diffusion length and the critical nucleus size. I doubt that such a width exists. What is the adatom density near the edge?

A: Take a flat mask filling \(x>0\), with a long straight crystal edge at \(x=0\). Atoms arrive with uniform flux \(F\), diffuse with coefficient \(D\) and desorb after a mean time \(\tau\). Suppose that nuclei are too few to consume many adatoms. In steady state the density \(n(x)\) obeys

\[
D n''-\frac{n}{\tau}+F=0 .
\]

Far from the edge \(n''=0\), so \(n_\infty=F\tau\). With \(\lambda=\sqrt{D\tau}\), the difference \(n-n_\infty\) satisfies \(\lambda^2(n-n_\infty)''=n-n_\infty\). Its solutions are \(e^{\pm x/\lambda}\), and the growing one is excluded because \(n\) stays finite. A perfectly absorbing edge imposes \(n(0)=0\), which fixes the remaining coefficient at \(-n_\infty\):

\[
\frac{n}{n_\infty}=1-e^{-x/\lambda}.
\]

The mask feeds the edge at the rate \(Dn'(0)=Dn_\infty/\lambda=F\lambda\) per unit length. The edge thus collects what lands on a strip of width \(\lambda\).

Q: Why should nucleation follow a power of that density? Clusters of many sizes are forming and breaking up.

A: Let \(c_j\) be the density of clusters of \(j\) atoms, with \(c_1=n\). Clusters are immobile and capture adatoms at the rate \(\sigma Dn\), with one capture number \(\sigma\) for all sizes. Let \(\Delta_j\) be the binding energy gained when the \(j\)th atom joins, and \(N_0\) the density of mask sites. I take the detachment rate from size \(j\) as \(\sigma DN_0e^{-\Delta_j/kT}\), leaving out the number of cluster shapes. If attachment and detachment balance, the cluster densities \(n_j\) obey

\[
n_j=n_{j-1}\frac{n}{N_0}e^{\Delta_j/kT},
\qquad
n_j=N_0\left(\frac{n}{N_0}\right)^j e^{E_j/kT},
\]

where \(E_j=\Delta_2+\dots+\Delta_j\) and \(n_1=n\).

Nucleation is a small net current \(J\) through this ladder. Write \(c_j=u_jn_j\). Balance makes the detachment flux from \(n_{j+1}\) equal to the attachment flux \(\sigma Dn\,n_j\), so

\[
J=\sigma Dn\,n_j(u_j-u_{j+1}).
\]

Divide by \(\sigma Dn\,n_j\) and sum over \(j\). The left end has \(u_1=1\). At the right end, clusters of some large size \(M\) are counted as stable and removed, so \(u_M=0\). The differences add to one:

\[
\frac1J=\sum_{j=1}^{M-1}\frac{1}{\sigma Dn\,n_j}.
\]

The rarest cluster gives the largest term. If one size \(i\) is much rarer than all the others,

\[
J\simeq\sigma Dn\,n_i\propto n^{i+1}.
\]

Size \(i\) is the critical size. From the ratio \(n_j/n_{j-1}\), it is the minimum when the gains up to \(\Delta_i\) lie below \(kT\ln(N_0/n)\) and the later gains lie above it.

Q: Then \(J\) rises smoothly from zero. Where is the width?

A: It has to be defined. One useful definition counts the missing nuclei and asks how wide an empty strip would account for them:

\[
w=\int_0^\infty\left[1-\frac{J(x)}{J_\infty}\right]dx .
\]

Set \(m=i+1\) and \(q=1-e^{-x/\lambda}\). The rate ratio is \(q^m\). Since \(dq=e^{-x/\lambda}dx/\lambda=(1-q)\,dx/\lambda\), we have \(dx=\lambda\,dq/(1-q)\), and \(q\) runs from 0 to 1:

\[
w=\lambda\int_0^1\frac{1-q^m}{1-q}\,dq
=\lambda\int_0^1\sum_{k=0}^{m-1}q^k\,dq
=\lambda\sum_{k=1}^{m}\frac1k .
\]

The middle step is the finite geometric sum. With the harmonic number \(H_m=1+1/2+\dots+1/m\),

\[
w=\lambda H_{i+1}.
\]

Neither \(F\) nor the prefactor of \(J\) appears, provided \(\lambda\) and \(i\) are held fixed. They set how many nuclei form, while \(w\) measures how their rate varies in space.

Q: Another definition would give another number.

A: Yes. The distance at which the rate is half its far value follows from \(q^m=1/2\):

\[
w_{1/2}=-\lambda\ln\left(1-2^{-1/m}\right).
\]

For \(\lambda=300\) nm and \(i=1,2,5\), the equivalent widths are 450, 550 and 735 nm, and the half-rate distances are 368, 474 and 665 nm. A finite-difference solution of the density equation over \(30\lambda\), integrated for \(i=0,1,2,3,5,10\), reproduced \(\lambda H_{i+1}\) within one part in \(10^4\) each time.

The two definitions share their dependence on large \(m\). By the definition of Euler's constant, \(H_m-\ln m\to0.577\). Also \(2^{-1/m}=e^{-\ln2/m}\simeq1-\ln2/m\), hence

\[
\frac{w}{\lambda}\simeq\ln m+0.577,\qquad
\frac{w_{1/2}}{\lambda}\simeq\ln m-\ln(\ln2)=\ln m+0.367 .
\]

The reason is visible in the whole profile. Far enough out that \(e^{-x/\lambda}\ll1\), \((1-e^{-x/\lambda})^m\simeq\exp(-me^{-x/\lambda})\). Putting \(x=\lambda(\ln m+v)\) turns this into \(\exp(-e^{-v})\), which does not contain \(m\). At large \(m\), a larger critical size therefore moves the front outward by a logarithm without changing its thickness. At small \(m\) the thickness still grows a little: the distance over which the rate rises from 10% to 90% of its far value is \(2.6\lambda\) for \(i=1\) and \(2.9\lambda\) for \(i=5\), and it tends to \(3.1\lambda\). The diffusion length is therefore the strong control and the critical size the weak one.

Q: Give me a case with actual numbers, including the nucleation rate.

A: Consider molecular-beam epitaxy of GaAs with an SiO\(_2\) mask at 900 K, where \(kT=0.07756\) eV. I set the edge of the cubic cell to 0.565 nm, as a model input. Its (001) face holds two gallium sites, so a gallium flux of 0.1 monolayer/s is \(0.1\times2/(0.565\ \text{nm})^2\) per second, or \(6.265\times10^{13}\) cm\(^{-2}\)s\(^{-1}\). I choose \(D=9\times10^{-7}\) cm\(^2\)/s and \(\tau=1\) ms. Then

\[
\lambda=\sqrt{9\times10^{-10}\ \text{cm}^2}=300\ \text{nm},
\qquad n_\infty=F\tau=6.265\times10^{10}\ \text{cm}^{-2}.
\]

For the clusters I take \(N_0=10^{15}\) cm\(^{-2}\), \(\sigma=4\), gains of 0.20, 0.20, 0.25 and 0.25 eV for sizes 2 to 5, and 1.2 eV for each of sizes 6 to 10. Size 10 is removed as stable. The threshold \(kT\ln(N_0/n_\infty)=0.751\) eV separates the fifth gain from the sixth, so \(i=5\), with \(E_5=0.90\) eV. The critical-cluster density is

\[
n_5=10^{15}(6.265\times10^{-5})^5e^{0.90/0.07756}
\simeq0.106\ \text{cm}^{-2},
\]

and the far nucleation rate is

\[
J_\infty=4(9\times10^{-7})(6.265\times10^{10})n_5
\simeq2.39\times10^4\ \text{cm}^{-2}\text{s}^{-1}.
\]

Growth for 100 s gives \(N_\infty=2.39\times10^6\) cm\(^{-2}\), or 0.0239 nuclei per µm\(^2\). The equivalent width is \(300\times2.45=735\) nm.

Q: The density falls towards the edge, so the threshold energy rises. Does \(i\) not change just where you need it?

A: It changes where \(kT\ln(N_0/n)\) reaches the sixth gain, 1.2 eV. For this ladder that happens within 0.9 nm of the edge, where nucleation is negligible anyway. Solving the full attachment and detachment equations gave \(J_\infty=2.375\times10^4\) cm\(^{-2}\)s\(^{-1}\), 0.5% below the one-size formula. The terms for sizes 4 and 6 in the sum for \(1/J\) account for this: relative to the term for size 5 they are \(n_5/n_4\simeq0.0016\) and \(n_5/n_6\simeq0.0030\). The local power of \(n\) was 6.001 at \(n_\infty\) and 6.005 at half that density. Using the full rate at every position gave a width of 735.1 nm.

A ladder whose fifth or sixth gain lay close to 0.751 eV would behave differently. Two sizes would then be comparably rare, and no single \(i\) would describe the zone.

The rate also follows the local density. Clusters are immobile, so once the adatom density is steady, the ladder at each place involves only the density there. A critical cluster loses an atom at the rate \(\sigma DN_0e^{-\Delta_5/kT}\simeq1.4\times10^8\) s\(^{-1}\), so it lasts about 7 ns. The whole ladder takes longer to settle, because the attachments above size 5 follow one another and each takes about 4 µs at the far density. Starting without clusters, the nucleation rate there reaches 90% of its steady value after about 30 µs, which is still tiny beside the growth time.

Q: A real edge need not hold the density at zero.

A: Replace the condition at the edge by

\[
Dn'(0)=k_e[n(0)-n_e],
\]

where \(k_e\) is a capture speed and \(n_e\) is the density at which the edge neither gains nor loses atoms. Write \(n/n_\infty=1-ae^{-x/\lambda}\), so that \(n(0)=n_\infty(1-a)\) and \(n'(0)=an_\infty/\lambda\). Substitution gives

\[
\frac{Dan_\infty}{\lambda}=k_e[n_\infty(1-a)-n_e].
\]

Collecting the terms in \(a\),

\[
a=\left(1-\frac{n_e}{n_\infty}\right)\frac{k_e\lambda}{k_e\lambda+D}.
\]

For \(0\le n_e\le n_\infty\), \(a\) lies between 0 and 1. In the width integral put \(y=ae^{-x/\lambda}\), so \(dx=-\lambda\,dy/y\):

\[
w=\lambda\int_0^a\frac{1-(1-y)^m}{y}\,dy
=\lambda\sum_{k=0}^{m-1}\int_0^a(1-y)^k\,dy
=\lambda\sum_{k=1}^{m}\frac{1-(1-a)^k}{k}.
\]

The geometric sum has been used again, now with ratio \(1-y\). Setting \(a=1\) recovers \(\lambda H_m\). When capture is so slow that \(ma\ll1\), each term is close to \(a\), so \(w\simeq\lambda ma\) and the zone disappears as \(a\to0\). In the example, fast capture with a residual density \(n_e=0.1n_\infty\) means \(a=0.9\), and the width becomes 703 nm, 4% below the perfect-edge value.

Q: Masks are often narrow stripes. Can I subtract one denuded width at each side?

A: That works when the two zones do not overlap. Let the stripe have width \(W\), absorbing edges on both sides, and let \(y\) now be the distance from its centre. The symmetric solution that vanishes at \(y=\pm W/2\) is

\[
\frac{n}{n_\infty}=1-\frac{\cosh(y/\lambda)}{\cosh(W/2\lambda)}.
\]

For \(W\gg2w\) the centre has the far density, each edge removes \(J_\infty w\), and the nucleation rate per unit length is \(J_\infty(W-2w)\). For \(W\ll\lambda\), expand both hyperbolic cosines to second order and put \(s=2y/W\):

\[
\frac{n}{n_\infty}\simeq\frac{W^2}{8\lambda^2}-\frac{y^2}{2\lambda^2}
=\frac{W^2}{8\lambda^2}(1-s^2).
\]

Raising this to the power \(m\) and integrating over the stripe, with \(dy=W\,ds/2\) and equal halves, gives the rate per unit length

\[
R=J_\infty W\left(\frac{W^2}{8\lambda^2}\right)^m I_m,
\qquad I_m=\int_0^1(1-s^2)^m\,ds .
\]

Integration by parts has no boundary term and gives \(I_m=2m\int_0^1s^2(1-s^2)^{m-1}ds\). Since \(s^2=1-(1-s^2)\), this is \(2m(I_{m-1}-I_m)\). Therefore \(I_m=\frac{2m}{2m+1}I_{m-1}\), and with \(I_0=1\),

\[
I_m=\prod_{k=1}^{m}\frac{2k}{2k+1},
\qquad R\propto W^{2m+1}=W^{2i+3}.
\]

The density scale is now \(n_\infty W^2/8\lambda^2=FW^2/8D\). The desorption time has cancelled, because adatoms reach an edge before they desorb. The diffusion length no longer sets a denuded width; at fixed flux and temperature the yield varies with the stripe width as the power \(2i+3\). For \(i=5\) the predicted power is 13, and the numerical density solution gave 12.99 between stripes of 15 and 30 nm. That test holds \(i\) fixed. In the cluster ladder of the example, the threshold passes the sixth gain once \(n<0.003\,n_\infty\). This happens everywhere in stripes narrower than about 47 nm, so \(i=5\) would no longer apply to them. The change is gradual: at 70 nm the full ladder already gives only about half the rate expected for \(i=5\).

At intermediate widths the full profile is needed. With \(\lambda=300\) nm and \(i=5\), a 5000 nm stripe retains a fraction 0.706 of the nucleation expected without edges, which agrees with \(1-2w/W\). A 1500 nm stripe retains 0.140, whereas subtraction predicts 0.020. At 600 nm the fraction is \(6.7\times10^{-4}\), and subtraction gives a meaningless negative number.

Q: Under the microscope I would measure the distance from the edge to the nearest crystallite. Is that \(w\)?

A: No. That distance depends on how much edge is inspected. Treat the nuclei as independent random events. The expected number within \(x\) of an edge of length \(L\) is \(N_\infty L\lambda\,G(x/\lambda)\), where, by the same substitution as before,

\[
G(u)=\int_0^u(1-e^{-s})^m\,ds
=u-\sum_{k=1}^{m}\frac{(1-e^{-u})^k}{k}.
\]

The probability that the strip is empty is \(\exp[-N_\infty L\lambda G(x/\lambda)]\), and the median clear distance \(x_{50}\) satisfies

\[
N_\infty L\lambda\,G(x_{50}/\lambda)=\ln2 .
\]

In the example it is 955 nm for an edge of 100 µm but 471 nm for 1000 µm, with the same \(w=735\) nm. A longer edge gives more chances for a rare nucleus close in.

To measure \(w\), count the nuclei \(N_X\) in a window \(0<x<X\), with \(X\) well beyond the zone and \(N_\infty\) known from a distant area much larger than the window, so that its own counting error is small:

\[
w_{\rm est}=X-\frac{N_X}{N_\infty L}.
\]

The expected count is nearly \(N_\infty L(X-w)\). A Poisson count has a variance equal to its mean, so

\[
\text{s.d.}(w_{\rm est})=\sqrt{\frac{X-w}{N_\infty L}} .
\]

For \(L=1000\) µm and \(X=1800\) nm this is 211 nm. In 4000 random placements of nuclei drawn from the numerical density profile, the mean estimate was 732 nm and the standard deviation 207 nm. Reducing the standard deviation to 10% of \(w\) requires

\[
L=\frac{X-w}{N_\infty(0.1w)^2}
=\frac{1.065\ \text{µm}}{(0.02386\ \text{µm}^{-2})(0.0735\ \text{µm})^2}
\simeq8.3\ \text{mm}.
\]

Many parallel edges may supply that length if their zones do not overlap.

Q: You assumed that nuclei do not deplete the adatoms. But each one grows into an island.

A: Model an island as an absorbing hemisphere of radius \(R\). The steady density around it is \(n/n_\infty=1-K_0(r/\lambda)/K_0(R/\lambda)\), where \(r\) is the distance from its centre and \(K_0,K_1\) are modified Bessel functions. Since \(K_0'=-K_1\), the diffusion flux at its rim is \(F\lambda K_1(R/\lambda)/K_0(R/\lambda)\). Multiplied by \(2\pi R\) and divided by \(Dn_\infty\), this is a capture number \(2\pi(R/\lambda)K_1/K_0\), about 1 for radii up to 1 nm and close to 4 only near 74 nm. The value \(\sigma=4\) used for small clusters is therefore generous: \(J_\infty\) and \(N_\infty\) are proportional to \(\sigma\), while \(w\) does not depend on it. With crystal volume \(\Omega\) per gallium atom, direct and diffusive supply give

\[
2\pi R^2\frac{dR}{dt}
=\Omega\left[\pi R^2F+2\pi RF\lambda\frac{K_1(R/\lambda)}{K_0(R/\lambda)}\right].
\]

Starting from 1 nm, the oldest island reaches 74 nm after 100 s. Its footprint and the reduced nucleation around it amount to a lost area of 1.32 µm\(^2\). Assigning that area to every island gives \(1.32\times0.0239\), or about 3% of the mask. This overestimates the loss within the model, since younger islands are smaller. When the product is no longer small, the nucleation lost around islands has to be included in the rate. The mean adatom density is affected less, because nucleation varies as the sixth power of the local density.

Q: The crystal edge grows too, and masks have defects.

A: The edge receives a volume \(\Omega F\lambda t\) per unit length from the mask. If this builds a quarter-round rim of radius \(\rho\), then \(\pi\rho^2/4=\Omega F\lambda t\). With \(\Omega=(0.565\ \text{nm})^3/4\), \(\rho=33\) nm after 100 s, which is 4.5% of \(w\). Because \(\rho\propto\sqrt t\), its average over the growth is \(2\rho/3\). The zone measured from the final edge is therefore shortened by about \(\rho/3\simeq11\) nm. Atoms landing directly on the rim add only about 1 nm to \(\rho\) in this time. A flatter rim would advance farther: with the same volume and a constant height of 10 nm, it would advance 85 nm at a steady speed and shorten the zone by about half of that, 42 nm.

At strong traps one adatom may suffice to start a nucleus. While most traps are still empty, their rate is proportional to \(n\), which is the case \(i=0\) with width \(\lambda\). If traps supply a fraction \(f\) of the far nucleation, the missing nuclei add:

\[
w=(1-f)\lambda H_m+f\lambda .
\]

For \(f=0.1\) this is \(0.9\times735+0.1\times300=692\) nm, 6% below the trap-free width. This requires traps that catch atoms only rarely. A trap with capture number 4 would fill in about \(1/(\sigma Dn_\infty)\simeq4\) µs at the far density. Such traps all fill early in the growth, even close to the edge, so none of their nuclei are missing. Then \(w=(1-f)\lambda H_m\), where \(f\) is their share of the final far nuclei; for \(f=0.1\) this is about 660 nm. Along a long edge, traps matter more for the clear distance than for \(w\), because close to the edge the rate at empty traps falls only as \(x\), while the other falls as \(x^6\). For \(f=0.1\) and the same total far density, the median clear distance drops from 471 to 390 nm (17%) along 1000 µm of edge, but only from 955 to 906 nm (5%) along 100 µm.

Q: How near is all this to real GaAs growth, and what would you let a mask designer use?

A: Selective molecular-beam growth of GaAs on SiO\(_2\) does use temperatures around 900 K and low gallium fluxes, so that gallium leaves the mask. The diffusion length of 300 nm is an assumed value, not a measured one; the real length depends on the oxide surface and the arsenic supply and may be much shorter, in which case every width scales down with it. The separate values of \(D\) and \(\tau\), and especially the cluster energies, are model choices, so \(i=5\) is not a finding about gallium on silica. Ten monolayers is a short growth by device standards. After 1000 s, with the same flux and rim shape, supply from the mask alone would give \(\rho\simeq104\) nm. Atoms landing directly on the rim then matter too: replacing \(F\lambda\) by \(F(\lambda+\rho)\) in the rim's growth rate gives about 116 nm and a shortening of about 41 nm, or 6% of \(w\). Depletion by islands would also grow and would need a new calculation.

Temperature control matters as well. Suppose hopping and desorption have the same attempt frequency and the hop length is \(\ell=0.3\) nm. Then \(\lambda^2=(\ell^2/4)e^{\Delta E/kT}\), and \(\lambda=300\) nm implies that the desorption energy exceeds the diffusion barrier by \(\Delta E=1.18\) eV. A rise of 10 K shortens \(\lambda\), and hence \(w\) at fixed \(i\), by 8%. The nucleation rate is far more sensitive: with an attempt frequency between \(10^{12}\) and \(10^{13}\) s\(^{-1}\) and the same cluster energies, \(J_\infty\) falls by a factor of 4 to 5. The start-up time \(\tau\) is just \(10^{-5}\) of the growth time and can be ignored.

A designer may use \(J_\infty(W-2\lambda H_{i+1})\) for wide stripes with strongly absorbing edges, a single critical size, few traps and islands, little advance of the edge, and uniform flux. In the example, "wide" means about 2500 nm or more. When the zones overlap, the stripe profile must be integrated. In vapour-phase growth, where diffusion in the gas can make \(F\) vary across the pattern, the starting equation itself has to be changed. The numerical output lists the main values for the example.

## Computed results

```
temperature 900 K, kT 0.07756 eV
GaAs lattice constant (rough) 0.565 nm
flux 0.1 monolayer/s = 6.265e+13 cm^-2 s^-1
D 9.0e-07 cm^2/s, tau 1.0 ms, time 100 s
mask sites N0 1.0e+15 cm^-2, capture number 4
diffusion length 300.0 nm
far adatom density 6.265e+10 cm^-2
i, H(i+1), equivalent width nm, half-rate distance nm:
   0  1.0000  300.0  207.9
   1  1.5000  450.0  368.4
   2  1.8333  550.0  473.5
   3  2.0833  625.0  551.5
   5  2.4500  735.0  664.6
  10  3.0199  906.0  838.7
binding gains eV, sizes 2-6: [0.2, 0.2, 0.25, 0.25, 1.2]
critical size 5, cluster energy 0.90 eV
threshold kT ln(N0/n) 0.751 eV
far nucleation rate, formula 2.386e+04 cm^-2 s^-1
far nucleation rate, full chain 2.375e+04 cm^-2 s^-1
chain power at n_far 6.001, at half n_far 6.005
width: formula 735.0 nm, full chain 735.1 nm
far nucleus density 2.386e+06 cm^-2 = 0.0239 um^-2
stripe 600 nm: nucleation fraction 6.695e-04, wide estimate -1.4500
stripe 1500 nm: nucleation fraction 1.402e-01, wide estimate 0.0200
stripe 5000 nm: nucleation fraction 7.060e-01, wide estimate 0.7060
narrow-stripe power of W 12.993
median clear strip, edge 100 um: 955 nm
median clear strip, edge 1000 um: 471 nm
random trials: share clear beyond median 0.496
random trials: mean width 731.7 nm, s.d. 207.5 nm (formula 211.3 nm)
count window 1800 nm, edge for 10% s.d. 8.26 mm
width with 10% residual edge density 703.4 nm
width with 10% of far nucleation at traps 691.5 nm
oldest island radius 73.9 nm
area lost per oldest island 1.317 um^2
upper share of mask lost to islands 3.14 %
edge advance, quarter-round rim 32.8 nm = 4.5 % of width
critical size changes within 0.91 nm of edge
diffusion during critical-cluster life 0.79 nm
start-up time / growth time 1.0e-05
desorption minus diffusion energy 1.179 eV (hop 0.3 nm)
change of width for +10 K -8.0 %
```
